# Edge Motion of a Strained Film on a Thin Viscous Layer: a numerical check

```python
# Result under test: the freed edge of a strained elastic film on a thin
# viscous layer moves by u = 2*eps0*sqrt(D*t/pi), with D = M*h*H/eta.
# h, H: film and layer thickness; eta: layer viscosity; M = E/(1-nu^2);
# eps0 = initial stress / M; x: distance into the film from its edge.
# Positive eps0 means tension, positive u means motion into the film.
# SI units are used inside the program.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq
from scipy.special import erfc, erfcx, jv

# Round model parameters
h, H = 20e-9, 200e-9
E, nu = 150e9, 0.25
eta = 1e10
mismatch = 0.004
L = 20e-6                 # half-length of the finite film
t_ex = 90.0
G_glass = 30e9
surface_force = 1.0       # rough capillary force per edge length, N/m
T = 1050.0
Q_eV = 4.0                # rough activation energy of viscosity

M = E / (1 - nu**2)
eps0 = (1 + nu) * mismatch
D = M * h * H / eta
t_maxwell = eta / G_glass


def edge_law(t):
    return 2 * eps0 * np.sqrt(D * t / np.pi)


# Three-dimensional Hooke law: free top face, y strain held
lam = E * nu / ((1 + nu) * (1 - 2 * nu))
mu = E / (2 * (1 + nu))
stiff = lam * np.ones((3, 3)) + 2 * mu * np.eye(3)


def stress_x(ex, ey):
    ez = -(stiff[2, 0] * ex + stiff[2, 1] * ey) / stiff[2, 2]
    return stiff[0] @ np.array([ex, ey, ez])


sigma0 = stress_x(mismatch, mismatch)
released = brentq(lambda e: stress_x(e, mismatch), -0.1, 0.1)
assert abs((mismatch - released) / eps0 - 1) < 1e-9
assert abs(sigma0 / (M * eps0) - 1) < 1e-10

# Symbolic check of the displacement profile
x, t, d, e0 = sp.symbols("x t d e0", positive=True)
profile = e0 * (2 * sp.sqrt(d * t / sp.pi) * sp.exp(-x**2 / (4 * d * t))
                - x * sp.erfc(x / (2 * sp.sqrt(d * t))))
assert sp.simplify(sp.diff(profile, t) - d * sp.diff(profile, x, 2)) == 0
assert sp.simplify(sp.diff(profile, x).subs(x, 0) + e0) == 0
erfc_area = quad(erfc, 0, np.inf)[0]
assert abs(erfc_area - 1 / np.sqrt(np.pi)) < 1e-8


# Film as springs, layer as dashpots; center of the finite film is fixed
def chain(time, end_length=0.0, relax_time=0.0, n=800):
    dx = L / n
    spring = M * h / dx
    drag = np.full(n, eta * dx / H)
    drag[0] = eta * (dx / 2 + end_length) / H
    diagonal = np.full(n, 2 * spring)
    diagonal[0] = spring
    root = np.sqrt(drag)
    rates, modes = eigh_tridiagonal(
        diagonal / drag, -spring / (root[:-1] * root[1:]))
    force = modes[0] * sigma0 * h / root[0]
    slow = 1 + rates * relax_time
    amplitude = force / rates * (1 - np.exp(-rates * time / slow) / slow)
    return np.arange(n) * dx, (modes @ amplitude) / root


times = [10.0, 30.0, t_ex]
chain_edges = []
for time in times:
    positions, motion = chain(time)
    chain_edges.append(motion[0])
    assert abs(motion[0] / edge_law(time) - 1) < 1e-3
ell = np.sqrt(D * t_ex)
z = positions / (2 * ell)
predicted = eps0 * (2 * ell / np.sqrt(np.pi) * np.exp(-z**2)
                    - positions * erfc(z))
assert np.max(abs(predicted - motion)) < 1e-3 * edge_law(t_ex)
u_at_ell = np.interp(ell, positions, motion)


# Finite film: time when the square-root law is one percent too large
def ierfc(q):
    return np.exp(-q*q) / np.sqrt(np.pi) - q * erfc(q)


q_one = brentq(lambda q: 2 * np.sqrt(np.pi) * ierfc(q) - 0.01, 0.5, 4)
t_one = L**2 / (D * q_one**2)
finite_ratio = chain(t_one)[1][0] / edge_law(t_one)
assert abs(finite_ratio - 0.99) < 5e-4
final_edge = chain(20 * L**2 / D)[1][0]
assert abs(final_edge / (eps0 * L) - 1) < 1e-3

# Glass elasticity: late-time correction against the spring chain
t_test = 10.0
elastic_gain = (chain(t_test, relax_time=t_maxwell)[1][0]
                - chain(t_test)[1][0]) / edge_law(t_test)
assert abs(elastic_gain / (t_maxwell / (4 * t_test)) - 1) < 0.02
elastic_fraction = t_maxwell / (4 * t_ex)


# Stokes layer of unit depth and viscosity, wavenumber k
def layer_drag(k, held_flat):
    system = np.diag(np.ones(3), 1)
    system[3, 0], system[3, 2] = -k**4, 2 * k**2
    top = expm(system)[:, 2:]
    normal = top[0] if held_flat else top[3] - 3 * k**2 * top[1]
    coeff = np.linalg.solve(
        np.array([top[2] + k**2 * top[0], normal]), [1.0, 0.0])
    return 1 / (top[1] @ coeff)


def stokes_compliance(k):
    s = np.exp(-2 * k)
    top = (1 - s * s) / 4 + k * s
    bottom = (1 + s)**2 / 4 + k**2 * s
    return top / (2 * k * bottom)


drag_free = layer_drag(0.02, False)
drag_held = layer_drag(0.02, True)
assert abs(drag_free - 1) < 2e-3
assert abs(drag_held - 4) < 4e-3
for k in (0.3, 1.0, 3.0):
    assert abs(layer_drag(k, False) * stokes_compliance(k) - 1) < 1e-7


# Drag on a moving strip; excess force gives an added length at each end.
# Traction is a Chebyshev series with inverse-square-root end factors.
def added_length(compliance, half_width, terms=16):
    k = np.linspace(1e-7, 400, 40001)
    c = compliance(k)
    bessel = np.array([jv(2*m, k*half_width) for m in range(terms)])
    matrix = np.empty((terms, terms))
    for m in range(terms):
        for n in range(m + 1):
            tail = ((-1)**(m+n) * k[-1] * c[-1]
                    / (np.pi * half_width * k[-1]))
            value = simpson(c * bessel[m] * bessel[n], x=k) + tail
            matrix[m, n] = matrix[n, m] = value
    unit = np.zeros(terms)
    unit[0] = 1
    total_force = np.pi * np.linalg.solve(matrix, unit)[0]
    return total_force / 2 - half_width


# A layer sheared out of plane has a known added length: a solver check
known = added_length(lambda k: np.tanh(k) / k, 6.0)
assert abs(known - 2 * np.log(2) / np.pi) < 3e-3
added_narrow = added_length(stokes_compliance, 4.0)
added_wide = added_length(stokes_compliance, 6.0)
assert abs(added_narrow - added_wide) < 3e-3
b = added_wide * H
end_loss = eps0 * b * (1 - erfcx(ell / b))
chain_loss = chain_edges[-1] - chain(t_ex, end_length=b)[1][0]
assert abs(chain_loss / end_loss - 1) < 5e-3

# Coupling of in-plane motion to film deflection at wavenumber 1/ell
k = 1 / ell
restoring = M * h**3 / 12 * k**4 + sigma0 * h * k**2
row_u = np.array([-D * k**2, -1j * k * H**2 * restoring / (2 * eta)])
row_w = (-1j * k * H / 2 * row_u
         + np.array([0, -k**2 * H**3 * restoring / (12 * eta)]))
rates = np.linalg.eigvals(np.array([row_u, row_w]))
deflection_shift = np.max(abs(rates)) / (D * k**2) - 1
assert 0 < deflection_shift < 1e-3

kT_eV = constants.k / constants.e
viscosity_ratio = np.exp(Q_eV / kT_eV * (1 / T - 1 / (T + 5)))
temperature_gain = np.sqrt(viscosity_ratio) - 1
speed = eps0 * np.sqrt(D / (np.pi * t_ex))
dt = 0.01
chain_speed = (chain(t_ex + dt)[1][0] - chain(t_ex - dt)[1][0]) / (2*dt)
assert abs(chain_speed / speed - 1) < 1e-3

print("INPUTS (round model values)")
print(f"film thickness: {h*1e9:.0f} nm")
print(f"viscous layer thickness: {H*1e9:.0f} nm")
print(f"Young modulus: {E/1e9:.0f} GPa")
print(f"Poisson ratio: {nu:.2f}")
print(f"viscosity: {eta:.1e} Pa s")
print(f"biaxial mismatch strain: {mismatch*100:.2f} %")
print(f"film half-length: {L*1e6:.0f} um")
print(f"example time: {t_ex:.0f} s")
print(f"glass shear modulus: {G_glass/1e9:.0f} GPa")
print(f"temperature: {T:.0f} K")
print(f"viscosity activation energy: {Q_eV:.1f} eV")
print(f"capillary edge force: {surface_force:.1f} N/m")
print("MAIN RESULTS")
print(f"plane-strain modulus M: {M/1e9:.1f} GPa")
print(f"recoverable strain eps0: {eps0*100:.3f} %")
print(f"initial stress: {sigma0/1e9:.3f} GPa")
print(f"initial film force: {sigma0*h:.2f} N/m")
print(f"stress diffusivity D: {D*1e12:.4f} um2/s")
print(f"diffusion length sqrt(Dt): {ell*1e6:.3f} um")
print(f"area under erfc: {erfc_area:.6f}")
for time, value in zip(times, chain_edges):
    print(f"edge at {time:.0f} s, law: {edge_law(time)*1e9:.3f} nm")
    print(f"edge at {time:.0f} s, chain: {value*1e9:.3f} nm")
print(f"chain motion at x=sqrt(Dt): {u_at_ell*1e9:.3f} nm")
print(f"edge speed at example time: {speed*1e9:.4f} nm/s")
print("LIMITS AND NEGLECTED EFFECTS")
print(f"diffusion time L^2/D: {L**2/D:.0f} s")
print(f"law 1 % too large from finite length alone at: {t_one:.0f} s")
print(f"chain/law at that time: {finite_ratio:.5f}")
print(f"final edge motion, chain: {final_edge*1e9:.2f} nm")
print(f"drag factor, film free to rise: {drag_free:.4f}")
print(f"drag factor, film held flat: {drag_held:.4f}")
print(f"added end length/H, narrow strip: {added_narrow:.4f}")
print(f"added end length/H, wide strip: {added_wide:.4f}")
print(f"end drag as added length lowers edge motion by: {end_loss*1e9:.3f} nm")
print(f"same as fraction: {end_loss/edge_law(t_ex)*100:.2f} %")
print(f"glass relaxation time: {t_maxwell:.3f} s")
print(f"glass elasticity adds: {elastic_fraction*100:.3f} %")
print(f"deflection changes rate by (drag moment left out): {deflection_shift*100:.5f} %")
print(f"capillary/film force: {surface_force/(sigma0*h)*100:.2f} %")
print(f"5 K hotter: edge motion up {temperature_gain*100:.1f} %")
print(f"max shear away from film edge/shear modulus: {sigma0/(2*mu)*100:.2f} %")
print("no test failed")
```

Printed output:

```
INPUTS (round model values)
film thickness: 20 nm
viscous layer thickness: 200 nm
Young modulus: 150 GPa
Poisson ratio: 0.25
viscosity: 1.0e+10 Pa s
biaxial mismatch strain: 0.40 %
film half-length: 20 um
example time: 90 s
glass shear modulus: 30 GPa
temperature: 1050 K
viscosity activation energy: 4.0 eV
capillary edge force: 1.0 N/m
MAIN RESULTS
plane-strain modulus M: 160.0 GPa
recoverable strain eps0: 0.500 %
initial stress: 0.800 GPa
initial film force: 16.00 N/m
stress diffusivity D: 0.0640 um2/s
diffusion length sqrt(Dt): 2.400 um
area under erfc: 0.564190
edge at 10 s, law: 4.514 nm
edge at 10 s, chain: 4.513 nm
edge at 30 s, law: 7.818 nm
edge at 30 s, chain: 7.817 nm
edge at 90 s, law: 13.541 nm
edge at 90 s, chain: 13.540 nm
chain motion at x=sqrt(Dt): 4.791 nm
edge speed at example time: 0.0752 nm/s
LIMITS AND NEGLECTED EFFECTS
diffusion time L^2/D: 6250 s
law 1 % too large from finite length alone at: 1998 s
chain/law at that time: 0.99000
final edge motion, chain: 100.00 nm
drag factor, film free to rise: 1.0007
drag factor, film held flat: 4.0001
added end length/H, narrow strip: 0.9954
added end length/H, wide strip: 0.9954
end drag as added length lowers edge motion by: 0.949 nm
same as fraction: 7.01 %
glass relaxation time: 0.333 s
glass elasticity adds: 0.093 %
deflection changes rate by (drag moment left out): 0.00087 %
capillary/film force: 6.25 %
5 K hotter: edge motion up 11.0 %
max shear away from film edge/shear modulus: 0.67 %
no test failed
```
